# Counting Poisson Solves for Exact Exchange in a 64-Atom Silicon Cell

## Problem

A cubic silicon cell contains 64 atoms, each contributing four valence electrons. A pseudopotential replaces the core electrons. The cell is sampled at the Gamma point, all occupied orbitals are real, and each holds two electrons of opposite spin.

The exact-exchange energy is computed pair by pair: two orbitals are multiplied, Poisson's equation is solved for the product, and the resulting energy is added to a sum.

(a) How many Poisson solves are needed if every ordered pair of orbitals is treated separately?

(b) How many are needed if the symmetry between the two members of a pair is used?

(c) How much computing time does this save on a realistic grid, and how do the counts change for other cells, spin-polarized systems and k-point meshes?

Formulas are in Hartree atomic units. Lengths, energies and times in the example are in nm, eV and s, except that total exchange energies are also given in hartree.

## Solution

### The number of orbitals

There are $64\times4=256$ valence electrons. With two electrons per spatial orbital, the number of occupied orbitals is

$$N=\frac{256}{2}=128 .$$

### Where the pair sum comes from

Consider first two electrons of equal spin in orthonormal real orbitals $\phi_1$ and $\phi_2$. Their antisymmetric spatial wavefunction is

$$\Psi=\frac{1}{\sqrt2}\left[\phi_1(\mathbf r)\phi_2(\mathbf r')-\phi_2(\mathbf r)\phi_1(\mathbf r')\right].$$

Squaring it gives two direct terms, which contribute equally to the mean repulsion, and a cross term with a minus sign. The expectation value of $1/|\mathbf r-\mathbf r'|$ is therefore $J_{12}-K_{12}$, where

$$J_{ij}=\iint\frac{\phi_i(\mathbf r)^2\phi_j(\mathbf r')^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r',$$

$$K_{ij}=\iint\frac{\phi_i(\mathbf r)\phi_j(\mathbf r)\,\phi_i(\mathbf r')\phi_j(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.$$

For electrons of opposite spin the cross term vanishes, because the spin functions are orthogonal.

In a Slater determinant of many electrons, the repulsion is the sum of these results over all distinct pairs of spin orbitals $a<b$:

$$E_{\rm ee}=\sum_{a<b}\left(J_{ab}-\delta_{\sigma_a\sigma_b}K_{ab}\right).$$

Both $J$ and $K$ are symmetric, so a sum over $a<b$ is half the sum over all $a,b$ minus half the diagonal. The two diagonals cancel because $J_{aa}=K_{aa}$. Hence

$$E_{\rm ee}=\frac12\sum_{ab}J_{ab}-\frac12\sum_{ab}\delta_{\sigma_a\sigma_b}K_{ab}.$$

The first term is the Hartree energy and the second is the exchange energy. In a closed shell, both spins use the same $N$ spatial orbitals, so the second term occurs twice:

$$E_x=2\left(-\frac12\right)\sum_{i=1}^{N}\sum_{j=1}^{N}K_{ij}=-\sum_{i=1}^{N}\sum_{j=1}^{N}K_{ij}.\tag{1}$$

### One pair, one Poisson solve

Define the pair density $\rho_{ij}(\mathbf r)=\phi_i(\mathbf r)\phi_j(\mathbf r)$. Then $K_{ij}$ is the integral of $\rho_{ij}$ times the potential $v_{ij}$ that this density produces:

$$-\nabla^2v_{ij}=4\pi\rho_{ij},\qquad K_{ij}=\int\rho_{ij}v_{ij}\,d\mathbf r.$$

In a periodic cell of volume $\Omega$, write $\rho_{ij}(\mathbf r)=\sum_{\mathbf G}\rho_{ij}(\mathbf G)e^{i\mathbf G\cdot\mathbf r}$, and likewise for $v_{ij}$. The Laplacian multiplies each plane wave by $-G^2$, so

$$v_{ij}(\mathbf G)=\frac{4\pi}{G^2}\rho_{ij}(\mathbf G),\qquad \mathbf G\neq0.$$

Integrating $\rho_{ij}v_{ij}$ over the cell keeps products of coefficients with opposite wavevectors. For a real density $\rho_{ij}(-\mathbf G)=\rho_{ij}(\mathbf G)^*$, which gives

$$K_{ij}=\Omega\sum_{\mathbf G\neq0}\frac{4\pi}{G^2}|\rho_{ij}(\mathbf G)|^2\ge0.\tag{2}$$

The term $\mathbf G=0$ is treated separately below. One Poisson solve here means finding $v_{ij}$ for one pair density. Equation (2) shows that the energy alone does not require transforming $v_{ij}$ back to real space.

**(a)** Equation (1) has one term for each ordered pair, so the direct loop needs

$$N^2=128^2=16384$$

solves.

### Using the pair symmetry

Multiplication is commutative, so $\rho_{ij}=\rho_{ji}$. Equal densities have equal potentials, and therefore $K_{ij}=K_{ji}$. The square array of pairs splits into a diagonal and two equal triangles:

$$E_x=-\left[\sum_iK_{ii}+2\sum_{i<j}K_{ij}\right].\tag{3}$$

The diagonal has $N$ entries. The rest of the square has $N^2-N$ entries, half of which lie in one triangle. The number of solves is

$$S=N+\frac{N^2-N}{2}=\frac{N(N+1)}2.$$

**(b)** For $N=128$ this is

$$S=128+8128=\frac{128\times129}{2}=8256 .$$

The symmetry removes 8128 solves. The saving factor is

$$\frac{N^2}{N(N+1)/2}=\frac{2N}{N+1}=1.9845 .$$

It is 1 for a single orbital, where there is nothing to share, and approaches 2 for large $N$. It stays below 2 because a diagonal pair has no partner.

### A numerical check on silicon orbitals

Equation (3) can be compared with a calculation that forms no orbital pairs. Define $\gamma(\mathbf r,\mathbf r')=\sum_i\phi_i(\mathbf r)\phi_i(\mathbf r')$. Its square is a double sum over $i$ and $j$, and equation (1) becomes

$$E_x=-\iint\frac{\gamma(\mathbf r,\mathbf r')^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.\tag{4}$$

The orbitals for this comparison come from the Cohen–Bergstresser empirical pseudopotential, with a lattice constant of roughly 0.543 nm and a cell edge of 1.086 nm. The basis is small, with a cutoff of 44.6 eV. These are not self-consistent Hartree–Fock or hybrid-functional orbitals, and the energies test the counting rather than predict a property of silicon.

With $\mathbf G=0$ omitted, the 8256 solves give

$$E_x=-0.376-49.416=-49.792\ \text{hartree},$$

where the first number comes from the diagonal and the second from the off-diagonal pairs with their factor 2. The double integral (4), with the same periodic Coulomb kernel, also gives $-49.792$ hartree. Without the factor 2, the pair sum would be $-0.376-24.708=-25.084$ hartree, about half the correct value. The split into diagonal and off-diagonal parts depends on how the occupied orbitals are orthogonally mixed among themselves, whether or not their energies are equal. For these delocalized orbitals the diagonal is small, and its digits depend on which real eigenvectors are chosen within degenerate levels: other choices give about $-0.5$ to $-0.7$ hartree instead of $-0.376$. For localized, bond-centred orbitals spanning the same space it is about $-40.7$ hartree, and dropping the factor 2 would then lose only about 9% of the energy. The total energy does not depend on the mixing, because the mixing leaves $\gamma$ unchanged.

### Computing time

**(c)** Choose an orbital cutoff of $E_{\rm cut}=400$ eV. A plane wave in a cube of edge $L$ has components $2\pi m/L$ with integer $m$. In atomic units its kinetic energy is $G^2/2$, so the largest index along an axis is the integer part of $L\sqrt{2E_{\rm cut}}/(2\pi)$, which is 17 here.

Multiplying two orbitals adds their indices, so pair densities reach $\pm34$. To keep all indices from $-34$ to $34$ distinct, the grid needs $2\times34+1=69$ points per edge. A grid of 72 suits the fast Fourier transform (FFT) better, because 72 has only the prime factors 2 and 3. The cell then has $n=72^3=373248$ points. This is the alias-free grid, and smooth orbitals can tolerate a coarser one. For the empirical-pseudopotential orbitals at 400 eV, a grid of 36 gives the same exchange energy to $10^{-4}$ hartree. Harder pseudopotentials need their own test.

An FFT of real data is estimated at $2.5\,n\log_2n$ operations. A solve that returns the potential in real space needs a forward and an inverse transform:

$$2\times2.5\,n\log_2n=3.45\times10^7\ \text{operations}.$$

At a chosen rate of $5\times10^9$ operations per second, the FFT times are

$$t_{\rm ordered}=\frac{16384\times3.45\times10^7}{5\times10^9}\ \text{s}\approx113\ \text{s},$$

$$t_{\rm unordered}=\frac{8256\times3.45\times10^7}{5\times10^9}\ \text{s}\approx57\ \text{s}.$$

These are arithmetic estimates for one pass over the pairs, with each potential returned to real space. For the energy alone, equation (2) needs only the forward transform, which halves both times and leaves their ratio unchanged. Memory traffic is left out and can lengthen both times.

A self-consistent calculation also needs the exchange operator acting on each occupied orbital:

$$(\hat K\phi_i)(\mathbf r)=-\sum_j\phi_j(\mathbf r)v_{ij}(\mathbf r).$$

One potential $v_{ij}$ with $i\neq j$ serves twice: $-\phi_jv_{ij}$ is added to $\hat K\phi_i$, and $-\phi_iv_{ij}$ is added to $\hat K\phi_j$. These additions still number $N^2$, so they are not halved.

Count two operations per grid point for each addition, and two per solve for forming the pair density and applying $4\pi/G^2$. The total saving then falls from 1.98 to 1.94. Each potential can be discarded after its two uses. Keeping all 8256 in double precision would take 24.7 GB.

### Other cases

| Case | Ordered solves | Unordered solves | Saving factor |
|---|---:|---:|---:|
| 8 atoms, 16 orbitals | 256 | 136 | 1.88 |
| 64 atoms, 128 orbitals | 16384 | 8256 | 1.98 |
| 64 atoms, 128 orbitals per spin | 32768 | 16512 | 1.98 |
| 64 atoms, 2×2×2 k-mesh | 1048576 | 524800 | 2.00 |

In the spin-polarized row, the two spins have different spatial orbitals. Exchange acts within each spin, so the closed-shell count occurs twice.

The last row has eight k-points with 128 orbitals each, or 1024 orbitals in all. Its saving factor is still slightly below 2 and is rounded in the table. No crystal or time-reversal symmetry is used to reduce the mesh.

Orbitals at general k-points are complex, although on a Gamma-centred 2×2×2 mesh they can still be chosen real. For complex orbitals the pair density is $\rho_{ij}=\phi_i^*\phi_j$. Exchanging the labels now gives $\rho_{ji}=\rho_{ij}^*$. Conjugation reverses the wavevector of each Fourier component but leaves its magnitude unchanged. Since the Coulomb factor depends on the length of the wavevector, $K_{ij}=K_{ji}$ still holds. The halving of the energy sum therefore does not depend on real orbitals.

Real orbitals offer a further way to organize the work. Poisson's equation is linear, and a real density has a real potential. If two real pair densities $f$ and $g$ are combined as $f+ig$, one complex solve returns $v_f+iv_g$. The 8256 pairs then need 4128 complex solves. A complex FFT takes about twice the arithmetic of a real one, so this does not improve on the times above, which already assume real FFTs. It does help a code that would otherwise use a complex FFT for each real pair.

### The missing $\mathbf G=0$ term

The factor $4\pi/G^2$ diverges at $\mathbf G=0$. Orthonormality gives

$$\int\rho_{ij}\,d\mathbf r=\delta_{ij},$$

so this component is present in the 128 diagonal pairs and absent from the others. Its treatment changes the energy but not the number of solves.

Omitting $\mathbf G=0$ amounts to adding a uniform neutralizing background. Near a unit point charge in a cubic cell, the resulting periodic potential is

$$v_{\rm per}(r)\approx\frac1r-\xi+\frac{2\pi r^2}{3\Omega},\qquad \xi=\frac{2.8373}{L}.$$

The constant $\xi$ comes from an Ewald sum over the periodic images and the background. The quadratic term follows from Poisson's equation: the background density $-1/\Omega$ requires a Laplacian of $4\pi/\Omega$, and cubic symmetry makes the leading term isotropic.

A simple correction adds $\xi$ back to the potential in equation (4). Orthonormality gives $\iint\gamma^2\,d\mathbf r\,d\mathbf r'=\sum_{ij}\delta_{ij}=N$, so the energy changes by

$$\Delta E_x=-N\xi=-17.70\ \text{hartree},$$

or $-7.52$ eV per atom. The corrected exchange energy of the model is $-67.49$ hartree, or $-28.69$ eV per atom.

The correction is large, and it does not remove all dependence on cell size. Between the 8-atom and 64-atom cells, at the same orbital cutoff, the uncorrected energy changes by 6.17 eV per atom and the corrected energy by 1.36 eV per atom. Part of the remainder may come from the quadratic term, which scales as $1/\Omega$. The two cells also sample different sets of crystal wavevectors, and these numbers do not separate the two effects. The 64-atom energy is not converged. At the same cutoff, a cell of 216 atoms gives $-28.41$ eV per atom. Raising the cutoff of the 64-atom cell from 44.6 to 179 eV moves its value to $-29.32$ eV per atom, or $-68.96$ hartree. A further increase to 400 eV changes it by only about 0.001 eV per atom.

### Reading the estimate for real silicon

The cell size is that of crystalline silicon, to the accuracy of the rough lattice constant. A cutoff of 400 eV is a plausible working value, but the value needed depends on the pseudopotential and the accuracy sought. The count of 8256 does not depend on the cutoff; the cost of each solve does.

Full occupation is a good assumption for the undoped cell. The test model has a gap of 1.16 eV at its sampled points. Its closeness to silicon's measured gap of roughly 1.1 eV is an accident of the small basis: at a cutoff of 179 eV the gap at the same points falls to 0.95 eV. At 300 K, with the chemical potential at midgap, the scale of thermal excitation $\exp(-E_g/2k_BT)$ is about $2\times10^{-10}$ for the first gap and $1\times10^{-8}$ for the second, negligible in both cases.

Doping or a defect in a device can break this assumption. If one more orbital becomes partly occupied without spin polarization, the pair terms acquire symmetric weights $f_if_j/4$, where $f_i$ is the occupation between 0 and 2. The pair symmetry survives, and the new orbital adds $N+1=129$ solves, or 1.6% of 8256. This applies to a single non-degenerate level, such as a defect state. In the perfect cell the lowest empty level is sixfold degenerate, and an electron shared over it adds $134\times135/2-8256=789$ solves, or 9.6%. One extra electron in this cell corresponds to about $8\times10^{20}$ cm$^{-3}$, a very heavy doping. If the added electron is unpaired and the two spins need different orbitals, there are 129 orbitals of one spin and 128 of the other. The count then roughly doubles, to $8385+8256=16641$.

### Where the halving stops

The argument requires both members of a pair to come from the same occupied set. Suppose the exchange operator must also act on $P$ empty orbitals $\phi_a$. Each needs the potentials of $\phi_j\phi_a$ for all $N$ occupied $\phi_j$. The reversed use of such a potential would describe exchange with an occupied $\phi_a$, which is absent. These $NP$ solves are not halved, and the total is

$$\frac{N(N+1)}2+NP .$$

When $P$ is much larger than $N$, the pair symmetry saves little.

The number 8256 is also not a lower bound for every algorithm. It counts distinct pairs when each is solved separately. Methods that represent many pair densities by a smaller set of auxiliary functions can need fewer solves, at the price of an approximation that must be controlled. In a perfect crystal, symmetry lowers the count without approximation. If the 128 orbitals are chosen as bond-centred functions that the space group maps onto one another, every row of $K_{ij}$ has the same sum and $E_x=-N\sum_jK_{1j}$. For the model above, these 128 solves return the same $-49.792$ hartree, and only 17 of them differ in value. A defect or thermal disorder removes this shortcut.

A screened hybrid functional keeps the same count. With a screening parameter $\omega$, the Coulomb factor becomes

$$\frac{4\pi}{G^2}\left(1-e^{-G^2/4\omega^2}\right).$$

It still depends on $G^2$, so $K_{ij}=K_{ji}$. For small $G$ the bracket approaches $G^2/4\omega^2$, and the factor tends to the finite value $\pi/\omega^2$. The divergence at $\mathbf G=0$ disappears, while the number of distinct pair potentials remains $N(N+1)/2$.

The numerical output below lists the main counts, energies and cost estimates.

## Computed results

```
Silicon lattice constant, rough: 0.543 nm
Cubic cell edge: 1.086 nm
Atoms in cell: 64
Doubly occupied orbitals: 128
Ordered-pair Poisson solves: 16384
Diagonal pairs: 128
Distinct off-diagonal pairs: 8128
Unordered-pair Poisson solves, counted: 8256
Solves saved: 8128
Solve-count saving factor: 1.9845
Complex solves after packing two real pairs: 4128
Test basis functions: 895
Test orbital cutoff: 44.6 eV
Test grid points per edge: 24
Test-model gap at sampled points: 1.157 eV
Diagonal exchange, G=0 omitted: -0.375898 hartree
Off-diagonal exchange, with factor 2: -49.415762 hartree
Pair-sum exchange, G=0 omitted: -49.791659 hartree
Density-matrix exchange, G=0 omitted: -49.791659 hartree
8-atom largest exchange-action difference: 2.4e-17 a.u.
8-atom ordered solves: 256
8-atom unordered solves: 136
8-atom exchange, G=0 omitted: -4.411393 hartree
Cubic Ewald constant xi*L: 2.837297 (dimensionless)
G=0 correction, 64 atoms: -17.6964 hartree
G=0 correction: -7.524 eV/atom
Corrected exchange, 64 atoms: -67.4881 hartree
Corrected exchange: -28.694 eV/atom
8-to-64-atom change, raw: 6.165 eV/atom
8-to-64-atom change, corrected: 1.359 eV/atom
Cost-example orbital cutoff: 400 eV
Largest orbital wave index per axis: 17
Minimum alias-free grid per edge: 69
Chosen FFT grid per edge: 72
Grid points: 373248
FFT operations per solve: 3.454e+07
Chosen arithmetic rate: 5.0e+09 operations/s
FFT time, ordered pairs: 113.2 s
FFT time, unordered pairs: 57.0 s
Operation saving including accumulation: 1.945
Storage if all pair potentials are kept: 24.7 GB
Temperature for occupation estimate: 300 K
Thermal occupation scale exp(-gap/2kT): 1.9e-10
Spin-polarized unordered solves, 128 per spin: 16512
2x2x2 k-mesh unordered solves: 524800
```
